# Why relaxing the cell cannot raise the lowest switching barrier: a numerical check

```python
"""Result under test: the lowest switching barrier with a free cell at zero
stress is not above the barrier in the fixed, relaxed initial cell, provided
both calculations describe the same transition.
Model energy (eV per cell) of q (polar coordinate, wells at -1 and +1),
r (second atomic coordinate) and eta (axial strain from the initial cell).
Route A has r > 0, route B has r < 0. K = volume * stiffness in eV.
A barrier is the lowest level at which the two wells become connected,
measured from the initial well."""
import numpy as np
from scipy import constants as sc
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

VOLUME = 0.135e-27       # m^3, rough hafnia cell with four formula units
STIFFNESS = 350e9        # Pa, rough axial stiffness
K = VOLUME * STIFFNESS / sc.e
HILL = 2.0               # eV, energy at q = r = 0 with relaxed cell
W_A, W_B = 0.41, 0.31    # eV, relaxed-cell energy at q=0, r=+1 and r=-1
S_A, S_B = 0.005, 0.035  # preferred strain at r=+1 and r=-1
FILM = 0.02              # strain of a clamped film cell


def preferred(r):
    return r**2 * ((S_A + S_B) / 2 + (S_A - S_B) / 2 * r)


def energy(q, r, eta, scale=1.0, held=0.0):
    """held = applied stress / stiffness; scale multiplies preferred strain."""
    atoms = HILL * (q**2 + r**2 - 1)**2
    atoms = atoms + r**2 * ((W_A + W_B) / 2 + (W_A - W_B) / 2 * r)
    elastic = 0.5 * K * (eta - scale * preferred(r))**2
    return atoms + elastic - K * held * eta


def connection_level(values, start, end):
    low, high = max(values[start], values[end]), values[start] + 2.5
    links = np.ones((3,) * values.ndim)
    for _ in range(17):
        middle = 0.5 * (low + high)
        regions, _count = label(values <= middle, structure=links)
        if regions[start] == regions[end] and regions[start] > 0:
            high = middle
        else:
            low = middle
    return high


def nearest(axis, value):
    return int(np.argmin(abs(axis - value)))


def fixed_barrier(eta):
    q, r = np.linspace(-1.2, 1.2, 241), np.linspace(-1.2, 1.2, 481)
    values = energy(q[:, None], r[None, :], eta)
    reference = energy(-1.0, 0.0, eta)
    assert values.min() > reference - 1e-9   # the well is the ground state
    zero = nearest(r, 0)
    ends = (nearest(q, -1), zero), (nearest(q, 1), zero)
    return connection_level(values, *ends) - reference


def free_barrier(held=0.0):
    q, r = np.linspace(-1.2, 1.2, 97), np.linspace(-1.2, 1.2, 193)
    eta = -0.011 + 0.002 * np.arange(40)     # contains neither 0 nor FILM
    values = energy(q[:, None, None], r[None, :, None],
                    eta[None, None, :], held=held)
    reference = energy(-1.0, 0.0, held, held=held)
    assert values.min() > reference - 1e-9
    tail = (nearest(r, 0), nearest(eta, held))
    ends = (nearest(q, -1),) + tail, (nearest(q, 1),) + tail
    return connection_level(values, *ends) - reference


def saddle(side, free, scale=1.0):
    """Lowest point of the dividing line q=0 on one side of the hill."""
    def height(r):
        eta = scale * preferred(r) if free else 0.0
        return energy(0.0, r, eta, scale)
    bounds = (0.6, 1.2) if side > 0 else (-1.2, -0.6)
    found = minimize_scalar(height, bounds=bounds, method="bounded",
                            options={"xatol": 1e-10})
    r = found.x
    return r, (scale * preferred(r) if free else 0.0), found.fun


def hessian(point, scale=1.0):
    steps = np.diag([1e-3, 1e-3, 1e-4])
    result = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            total = 0.0
            for a in (1, -1):
                for b in (1, -1):
                    p = np.array(point) + a * steps[i] + b * steps[j]
                    total += a * b * energy(*p, scale)
            result[i, j] = total / (4 * steps[i, i] * steps[j, j])
    return result


def stress_estimate(side, scale=1.0):
    r, _eta, top = saddle(side, False, scale)
    d = 1e-5
    slope = (energy(0, r, d, scale) - energy(0, r, -d, scale)) / (2 * d)
    h = hessian((0.0, r, 0.0), scale)
    following = h[2, 2] - h[1, 2]**2 / h[1, 1]
    drop = top - saddle(side, True, scale)[2]
    return (slope * sc.e / VOLUME, following * sc.e / VOLUME,
            slope**2 / (2 * h[2, 2]), slope**2 / (2 * following), drop)


# Lowest barriers from connectivity, compared with separately found saddles
fixed, free = fixed_barrier(0.0), free_barrier()
saddles = {(n, f): saddle(s, f) for n, s in (("A", 1), ("B", -1))
           for f in (False, True)}
best_fixed = min(saddles[n, False][2] for n in "AB")
best_free = min(saddles[n, True][2] for n in "AB")
assert abs(fixed - best_fixed) < 1e-3    # grid spacing error
assert abs(free - best_free) < 3e-3      # coarser three-dimensional grid
assert free < fixed
assert saddles["A", False][2] < saddles["B", False][2]
assert saddles["B", True][2] < saddles["A", True][2]
for (name, is_free), (r, eta, top) in saddles.items():
    h = hessian((0.0, r, eta))
    block = h if is_free else h[:2, :2]
    assert np.sum(np.linalg.eigvalsh(block) < 0) == 1

# Stress at the fixed-cell saddle predicts the fall on the same route
estimates = {"A": stress_estimate(1), "B": stress_estimate(-1)}
for stress, soft, clamped, followed, drop in estimates.values():
    assert soft > 0 and drop > 0
    assert abs(followed / drop - 1) < 0.05   # second-order estimate
half = stress_estimate(-1, 0.5)
error_full = abs(estimates["B"][3] / estimates["B"][4] - 1)
error_half = abs(half[3] / half[4] - 1)
assert error_half < error_full / 4
assert error_full < abs(estimates["B"][2] / estimates["B"][4] - 1)

# A strained fixed cell breaks the premise; keeping its stress restores it
film, film_stressed = fixed_barrier(FILM), free_barrier(FILM)
assert film < free
assert film_stressed < film

# Final state with another cell: double well whose preferred strain changes
WELL, FINAL = 0.30, 0.02


def unequal(q, eta):
    return WELL * (1 - q**2)**2 + 0.5 * K * (eta - FINAL * (1 + q) / 2)**2


top_q = minimize_scalar(lambda q: -unequal(q, 0), bounds=(-0.6, 0.6),
                        method="bounded").x
end_q = minimize_scalar(lambda q: unequal(q, 0), bounds=(0.6, 1.2),
                        method="bounded").x
unequal_fixed, end_energy = unequal(top_q, 0), unequal(end_q, 0)
q_axis = np.linspace(-1.2, 1.2, 241)
eta_axis = -0.00475 + 0.0005 * np.arange(60)
sheet = unequal(q_axis[:, None], eta_axis[None, :])
unequal_free = connection_level(
    sheet, (nearest(q_axis, -1), nearest(eta_axis, 0)),
    (nearest(q_axis, 1), nearest(eta_axis, FINAL)))
assert unequal_free < unequal_fixed
q, eta, trace = end_q, 0.0, [end_energy]
for _ in range(400):
    misfit = eta - FINAL * (1 + q) / 2
    slope_q = -4 * WELL * q * (1 - q**2) - K * misfit * FINAL / 2
    q, eta = q - 0.1 * slope_q, eta - 0.2 * misfit
    trace.append(unequal(q, eta))
assert np.all(np.diff(trace) < 1e-12)
assert abs(q - 1) < 1e-5 and abs(eta - FINAL) < 1e-6

# Rough sizes of neglected effects; the energies are not changes in the fall.
# The misfit energy leaves out elastic coupling between the axes. The cubic,
# thermal and tunnelling estimates use the free-cell saddle of route B.
kT = sc.k * 300 / sc.e
rB, etaB, topB = saddles["B", True]
transverse = 2 * 0.5 * K * 0.01**2
cubic = 10 * K * etaB**3 / 6
expansion = 6e-6 * 300
thermal = K * expansion * etaB
field_work = 0.25 * VOLUME * 2e8 / sc.e
mass = 4 * 16 * sc.atomic_mass
curvature = -hessian((0.0, rB, etaB))[0, 0] * sc.e
omega = np.sqrt(curvature / (mass * (0.05e-9)**2))
crossover = sc.hbar * omega / (2 * np.pi * sc.k)
assert crossover < 300

print(f"Cell volume: {VOLUME*1e27:.3f} nm^3")
print(f"Axial stiffness, atoms held: {STIFFNESS/1e9:.0f} GPa")
print(f"Volume times stiffness K: {K:.1f} eV")
print(f"Central hill: {HILL:.2f} eV")
print(f"Relaxed-cell energy at q=0, r=+1 / r=-1: {W_A:.2f} / {W_B:.2f} eV")
print(f"Preferred strain at r=+1 / r=-1: {100*S_A:.1f} / {100*S_B:.1f} %")
for (name, is_free), (r, eta, top) in saddles.items():
    kind = "free" if is_free else "fixed"
    print(f"Route {name}, {kind} cell: saddle r={r:.4f}, "
          f"strain={100*eta:.3f} %, energy={top:.4f} eV")
print(f"Lowest barrier by connectivity, fixed cell: {fixed:.4f} eV")
print(f"Lowest barrier by connectivity, free cell: {free:.4f} eV")
print(f"Lowest barrier from saddles, fixed: {best_fixed:.4f} eV"
      f" = {best_fixed*sc.e*1e21:.2f} zJ")
print(f"Lowest barrier from saddles, free: {best_free:.4f} eV"
      f" = {best_free*sc.e*1e21:.2f} zJ")
print(f"Fall of lowest barrier: {best_fixed-best_free:.4f} eV")
for name, (stress, soft, clamped, followed, drop) in estimates.items():
    print(f"Route {name}: (1/V)dE/d(strain) at fixed saddle "
          f"{stress/1e9:.2f} GPa")
    print(f"Route {name}: stiffness with atoms following {soft/1e9:.1f} GPa")
    print(f"Route {name}: estimated fall, atoms held {clamped:.5f} eV, "
          f"following {followed:.5f} eV")
    print(f"Route {name}: actual fall {drop:.5f} eV")
print(f"Route B estimate error, full / half preferred strain: "
      f"{100*error_full:.3f} / {100*error_half:.3f} %")
print(f"Film strain {100*FILM:.1f} %, holding stress "
      f"{FILM*STIFFNESS/1e9:.1f} GPa")
print(f"Film cell fixed: lowest barrier {film:.4f} eV")
print(f"Cell free under holding stress: coarse-grid barrier {film_stressed:.4f} eV")
print(f"Unequal cells: well height {WELL:.2f} eV, "
      f"final strain {100*FINAL:.1f} %")
print(f"Unequal cells: fixed barrier {unequal_fixed:.4f} eV, "
      f"free barrier {unequal_free:.4f} eV")
print(f"Unequal cells: fixed-cell final energy {end_energy:.4f} eV, "
      f"after descent {trace[-1]:.4f} eV")
print(f"Thermal energy at 300 K: {kT:.5f} eV")
print(f"Boltzmann factor ratio for the fall, equal prefactors: "
      f"{np.exp((best_fixed-best_free)/kT):.1f}")
print(f"Neglected: 1 % misfit on two other axes {transverse:.3f} eV")
print(f"Neglected: cubic elasticity (coefficient 10 C) {cubic:.3f} eV")
print(f"Neglected: thermal expansion over 300 K (6e-6 per K), strain "
      f"{100*expansion:.2f} %, energy {thermal:.3f} eV")
print(f"Neglected: field work at 2 MV/cm and 25 uC/cm2 {field_work:.3f} eV")
print(f"Neglected: tunnelling crossover {crossover:.0f} K "
      f"(4 O atoms, 0.05 nm per unit q)")
print("every check passed")
```

It prints:

```
Cell volume: 0.135 nm^3
Axial stiffness, atoms held: 350 GPa
Volume times stiffness K: 294.9 eV
Central hill: 2.00 eV
Relaxed-cell energy at q=0, r=+1 / r=-1: 0.41 / 0.31 eV
Preferred strain at r=+1 / r=-1: 0.5 / 3.5 %
Route A, fixed cell: saddle r=0.9449, strain=0.000 %, energy=0.3906 eV
Route A, free cell: saddle r=0.9446, strain=0.520 %, energy=0.3866 eV
Route B, fixed cell: saddle r=-0.9176, strain=0.000 %, energy=0.4336 eV
Route B, free cell: saddle r=-0.9634, strain=3.197 %, energy=0.2997 eV
Lowest barrier by connectivity, fixed cell: 0.3906 eV
Lowest barrier by connectivity, free cell: 0.2999 eV
Lowest barrier from saddles, fixed: 0.3906 eV = 62.57 zJ
Lowest barrier from saddles, free: 0.2997 eV = 48.03 zJ
Fall of lowest barrier: 0.0908 eV
Route A: (1/V)dE/d(strain) at fixed saddle -1.82 GPa
Route A: stiffness with atoms following 350.0 GPa
Route A: estimated fall, atoms held 0.00399 eV, following 0.00399 eV
Route A: actual fall 0.00399 eV
Route B: (1/V)dE/d(strain) at fixed saddle -9.95 GPa
Route B: stiffness with atoms following 312.5 GPa
Route B: estimated fall, atoms held 0.11918 eV, following 0.13348 eV
Route B: actual fall 0.13385 eV
Route B estimate error, full / half preferred strain: 0.275 / 0.021 %
Film strain 2.0 %, holding stress 7.0 GPa
Film cell fixed: lowest barrier 0.2595 eV
Cell free under holding stress: coarse-grid barrier 0.1036 eV
Unequal cells: well height 0.30 eV, final strain 2.0 %
Unequal cells: fixed barrier 0.3151 eV, free barrier 0.3000 eV
Unequal cells: fixed-cell final energy 0.0582 eV, after descent 0.0000 eV
Thermal energy at 300 K: 0.02585 eV
Boltzmann factor ratio for the fall, equal prefactors: 33.5
Neglected: 1 % misfit on two other axes 0.029 eV
Neglected: cubic elasticity (coefficient 10 C) 0.016 eV
Neglected: thermal expansion over 300 K (6e-6 per K), strain 0.18 %, energy 0.017 eV
Neglected: field work at 2 MV/cm and 25 uC/cm2 0.042 eV
Neglected: tunnelling crossover 23 K (4 O atoms, 0.05 nm per unit q)
every check passed
```
